# Why silicon lowers and oxide raises F/C in a CF4 plasma

Take ten CF4 molecules and let a plasma break them up in any way. However the fragments are arranged, they contain 40 fluorine atoms and 10 carbon atoms, so the ratio is 4.

Let this gas etch one silicon atom, which leaves as SiF4. Four fluorine atoms are now bound to silicon, and no carbon has been used. The remaining ratio is

$$\frac{40-4}{10}=3.6 .$$

Start again with ten CF4 molecules and etch one unit of SiO2 instead. The silicon again leaves as SiF4 and takes four fluorine atoms. The two oxygen atoms leave as two CO molecules and take two carbon atoms. Now

$$\frac{40-4}{10-2}=4.5 .$$

The fluorine loss is the same in both cases. The difference is the carbon that leaves with the oxygen. Oxide etching does consume fluorine, but it consumes a larger share of the carbon (20%) than of the fluorine (10%), and the ratio rises.

## What is being counted

The phrase "remaining ratio" carries a convention. Let the active pool be all gas species made of carbon and fluorine alone: CF4, CF3, CF2, F and the like. Its atom ratio is

$$R=\frac{\text{F atoms in the pool}}{\text{C atoms in the pool}} .$$

SiF4, CO and every other product containing silicon or oxygen lie outside the pool. This choice matters. If no film grows, every F and C atom fed to a steady reactor is eventually pumped out, so the ratio in the total exhaust, products included, stays at 4. Etching changes how many of those atoms are locked in products.

Suppose that a pool with $N_F$ fluorine and $N_C$ carbon atoms loses $f$ fluorine and $c$ carbon atoms. With $R=N_F/N_C$ before the loss, the change is

$$
\Delta R=\frac{N_F-f}{N_C-c}-R
=\frac{N_F-f-RN_C+Rc}{N_C-c}
=\frac{cR-f}{N_C-c},
$$

because $N_F=RN_C$. As long as carbon remains, the denominator is positive and the sign is that of $cR-f$. If $c>0$, removing atoms at a ratio $f/c$ below $R$ raises $R$, and removing them at a ratio above $R$ lowers it. If $c=0$, removing fluorine lowers $R$.

Silicon has $f=4$, $c=0$. Oxide that releases SiF4 and CO has $f=4$, $c=2$, a removal ratio of 2. A CF4 pool starts at 4, which is above 2, so it is left richer in fluorine.

## The steady reactor

An etching chamber is fed and pumped continuously. Let $Q$ be the CF4 feed and $S$ the number of silicon atoms etched per unit time, both in sccm (standard cubic centimetres per minute). Used for a solid, 1 sccm means $2.687\times10^{19}$ atoms or formula units per minute. Let $f$ and $c$ be the pool atoms that finally leave bound in products, per silicon atom etched. A product that breaks up again in the plasma and returns its atoms to the pool therefore does not count as a loss.

In steady state, with no film growth, what enters of each element must leave. The feed brings in $4Q$ fluorine and $Q$ carbon atoms, and products carry away $fS$ and $cS$. The rest leaves in pool species, so

$$R=\frac{4Q-fS}{Q-cS}. \tag{1}$$

Dissociation and recombination within the pool do not appear, because they only rearrange its atoms. Equation (1) gives the ratio in the outflow. It is also the ratio inside a well-mixed chamber if all species are pumped with the same residence time, since each outflow is then the amount present divided by one common time.

For silicon,

$$R_{\rm Si}=\frac{4Q-4S}{Q}=4-\frac{4S}{Q}. \tag{2}$$

For oxide with all its oxygen leaving as CO,

$$R_{\rm ox}=\frac{4Q-4S}{Q-2S},\qquad
R_{\rm ox}-4=\frac{4Q-4S-4Q+8S}{Q-2S}=\frac{4S}{Q-2S}. \tag{3}$$

At small loading the denominator in (3) is nearly $Q$. The two materials then shift $R$ by equal and opposite amounts per silicon atom etched, $-4S/Q$ and $+4S/Q$.

At large loading they differ. The silicon line falls to $R=2$ at $S=Q/2$ and would reach zero at $S=Q$, when all fluorine is bound. The oxide curve steepens and diverges as $S\to Q/2$, where the carbon runs out. Beyond that point there is not enough carbon to carry all the oxygen away as CO, and the assumption behind (3) fails.

## How oxygen takes the carbon

The balance does not require fluorine to attack the oxide first, but that route shows where the atoms go. Fluorine removes the silicon and frees oxygen:

$$\mathrm{SiO_2+4F\to SiF_4+2O}.$$

The oxygen then meets a fluorocarbon radical:

$$\mathrm{O+CF_2\to CO+2F}.$$

Two such events return four fluorine atoms, as many as the first step spent. The sum is

$$\mathrm{SiO_2+2CF_2\to SiF_4+2CO}.$$

The pool has lost two CF2 units, which is removal at ratio 2. If oxygen attacks CF3 instead and ends as CO, each event frees three fluorine atoms, and the sum is $\mathrm{SiO_2+2CF_3\to SiF_4+2CO+2F}$. The pool gives up six fluorine atoms and gets two back, so the net loss is again four F and two C. The result depends on the final products and not on the path.

## When the oxide result fails

The first condition concerns the feed. Oxide etching with CO as the oxygen product gives $cR-f=2R-4=2(R-2)$. A pool at $R=2$, such as one fed by C4F8, stays at 2. A pool below 2 is driven lower. For 1000 molecules of C4F6 and 100 units of SiO2, the ratio goes from 1.5 to

$$\frac{6000-400}{4000-200}=1.474 .$$

The second condition concerns the oxygen. Let $a$, $b$, $g$ and $d$ be the fractions of the released oxygen atoms that leave as CO, as CO2, as COF2, and as O2 or free O, with $a+b+g+d=1$. Each SiO2 supplies two oxygen atoms. The $2a$ atoms in CO carry $2a$ carbon atoms. The $2b$ atoms in CO2 form $b$ molecules and carry $b$ carbon atoms. The $2g$ atoms in COF2 carry $2g$ carbon and $4g$ fluorine atoms. With the four fluorine atoms in SiF4,

$$f=4+4g,\qquad c=2a+b+2g.$$

Subtracting 4 from (1) gives $R-4=(4c-f)S/(Q-cS)$. The bracket is

$$
\begin{aligned}
4c-f&=8a+4b+8g-4-4g\\
&=8a+4b+4g-4(a+b+g+d)\\
&=4(a-d),
\end{aligned}
$$

where the 4 was replaced by four times the sum of the fractions. Hence

$$R-4=\frac{4(a-d)S}{Q-cS}. \tag{4}$$

With a CF4 feed and all silicon leaving as SiF4, oxide raises the ratio if more oxygen leaves as CO than as O2 and free O, and lowers it in the opposite case. CO2 and COF2 have no effect on the sign because they remove whole CF4 equivalents:

$$\mathrm{SiO_2+CF_4\to SiF_4+CO_2},\qquad
\mathrm{SiO_2+2CF_4\to SiF_4+2COF_2}.$$

If all the oxygen left as O2, the oxide would act on the pool just as silicon does, taking four fluorine atoms and no carbon.

## A 200 mm wafer

Let a wafer of area 314.2 cm² be etched at 200 nm/min, or $2.00\times10^{-5}$ cm/min, in 100 sccm of CF4. Feed and etch rate are held the same for both materials. Silicon has $4.994\times10^{22}$ atoms/cm³, from its lattice parameter with eight atoms per cubic cell. Oxide with a rough density of 2.2 g/cm³ has $2.205\times10^{22}$ SiO2 units/cm³. The etched flows are

$$S_{\rm Si}=\frac{314.2\times2.00\times10^{-5}\times4.994\times10^{22}}{2.687\times10^{19}}=11.68\ \text{sccm},$$

$$S_{\rm ox}=\frac{314.2\times2.00\times10^{-5}\times2.205\times10^{22}}{2.687\times10^{19}}=5.16\ \text{sccm}.$$

The silicon wafer binds 46.7 sccm of fluorine. The oxide wafer binds 20.6 sccm of fluorine and 10.3 sccm of carbon. Therefore

$$R_{\rm Si}=\frac{400-46.7}{100}=3.53,\qquad
R_{\rm ox}=\frac{400-20.6}{100-10.3}=4.23 .$$

The silicon shift, $-0.47$, is about twice the oxide shift, $+0.23$. At equal etch rate silicon delivers 2.26 times as many silicon atoms; the smaller denominator in (3) makes up part of that difference.

If both materials are exposed, their effects can cancel. With flows $S_{\rm Si}$ and $S_{\rm ox}$ and all oxygen leaving as CO, setting the ratio to 4 gives

$$4Q-4S_{\rm Si}-4S_{\rm ox}=4(Q-2S_{\rm ox})
\quad\Rightarrow\quad S_{\rm Si}=S_{\rm ox}.$$

One silicon atom cancels one SiO2 unit, as $\mathrm{Si+SiO_2+2CF_4\to2SiF_4+2CO}$ also shows. At equal etch rates the exposed silicon fraction $\theta$ must satisfy $4.994\,\theta=2.205\,(1-\theta)$, so $\theta=0.306$. Unequal etch rates would multiply the two sides by their own rates and move this point.

## What the radicals do

The pool ratio is not the ratio of free F to CF2. Finding the latter requires reaction rates, and a small stirred-reactor model shows how the two can differ. Time is measured in residence times, so the amount $n_i$ of each species equals its outflow in sccm. The rates are chosen for illustration:

- CF4 → CF3 + F at $2n_{\rm CF4}$, and CF3 → CF2 + F at $2n_{\rm CF3}$.
- CF3 + F → CF4 and CF2 + F → CF3, each at 0.02 times the product of the two amounts.
- O + CF3 → COF2 + F and O + CF2 → CO + 2F, each at 1 times that product.
- COF2 → CO + 2F at $5n_{\rm COF2}$, and O + CO → CO2 at $0.05n_{\rm O}n_{\rm CO}$.
- Wall recombination of O to O2, which removes O atoms at $k_wn_{\rm O}$, with $k_w=1$ at first.

The surface consumes fluorine in proportion to $n_{\rm F}$ and releases SiF4, with two O atoms per SiF4 if it is oxide. The surface constant is adjusted to give the etched flows found above. Numerical integration over 60 residence times gives:

| Load | $R$ | F (sccm) | CF2 (sccm) | F/CF2 |
|---|---:|---:|---:|---:|
| none | 4.00 | 75.3 | 23.1 | 3.25 |
| Si | 3.53 | 42.5 | 30.5 | 1.39 |
| SiO2 | 4.18 | 78.4 | 18.2 | 4.31 |

In this model silicon lowers $R$ by 12% but lowers F/CF2 by 57%. Much of the pool's fluorine sits in CF4 and CF3, while the surface draws on free F.

CF2 also rises, and the model shows why. Write $\phi=0.02\,n_{\rm F}$. Without oxygen, the steady balances of CF4 and CF2 and the conservation of carbon are

$$3n_{\rm CF4}=Q+\phi n_{\rm CF3},\quad
2n_{\rm CF3}=(1+\phi)n_{\rm CF2},\quad
n_{\rm CF4}+n_{\rm CF3}+n_{\rm CF2}=Q.$$

Put the first into the third and multiply by 3: $(3+\phi)n_{\rm CF3}+3n_{\rm CF2}=2Q$. Replace $n_{\rm CF3}$ by the second relation and multiply by 2:

$$n_{\rm CF2}=\frac{4Q}{(3+\phi)(1+\phi)+6}.$$

Less free fluorine means a smaller $\phi$, less recombination and more CF2.

With oxide, CF2 falls while free F is slightly higher than with no load. This is consistent with the route above, in which oxygen consumes fluorocarbon radicals and returns fluorine, but the small rise in free F depends on the chosen rates and does not follow from $R>4$: with $k_w=30$ and the same surface constant, $R$ is still 4.03 while free F is 72.0 sccm, below the no-load value. The oxygen shares are $a=0.846$, $b=0.019$, $g=0.092$ and $d=0.043$. Incomplete conversion to CO is why $R$ is 4.18 and not 4.23.

Raising $k_w$ to 10, 100 and 1000, with the oxide surface constant held fixed, changes $R$ to 4.11, 3.93 and 3.85, while the etched flow falls with the free F to 4.96, 4.46 and 4.21 sccm. Between 10 and 100 the share leaving as O2 and O overtakes the CO share, and the oxide effect changes sign, as (4) requires.

## Beside a real reactor

The wafer size, feed and etch rate are round values in the rough range of industrial plasma etching. Equal etch rates for silicon and oxide were chosen for comparison; in practice they generally differ, and each shift must be found from its own rate. For a chamber of 20 L at 20 mTorr and 300 K, the gas content divided by the feed gives a nominal residence time of 0.29 s. This is short beside the minute needed to remove 200 nm, so a steady balance is reasonable.

Real chambers break several other assumptions:

- **Wall film.** Suppose a film with F/C of 1.5 and density 2 g/cm³ grows at 5 nm/min on 3000 cm². It takes 1.66 sccm of carbon and 2.49 sccm of fluorine. The ratios for no load, silicon and oxide become 4.04, 3.57 and 4.28. All rise, because the film removes atoms at a ratio below that of the pool.
- **Quartz erosion.** If 1000 cm² of quartz erodes at 10 nm/min, with its oxygen leaving as CO, it adds 0.82 sccm of SiO2. The silicon-wafer value moves from 3.53 to 3.56.
- **Other silicon products.** If 20% of the silicon leaves as SiF2, then $f=3.6$ and the silicon-wafer value becomes 3.58. For oxide, a SiF2 share $y$ lowers $f$ by $2y$ and turns $4(a-d)$ in (4) into $4(a-d)+2y$, which can reverse the sign when $a$ is slightly below $d$.
- **Unequal pumping.** In the molecular-flow limit, the conductance of a port or duct varies as the inverse square root of molecular mass, so where that conductance sets the pumping speed, light F atoms leave faster. With this change in the rate model, the residence time of CF4 unchanged and the surface constants kept, the ratios inside the chamber are 3.66, 3.48 and 3.72. The etched flows then fall to 8.1 and 2.8 sccm because less free F remains; at the original etched flows the two loaded values are 3.39 and 3.78. Even the unloaded chamber is below 4, although its outflow is at 4. Silicon still lowers the ratio and oxide still raises it, but relative to 3.66. For the inputs chosen here these are the largest shifts of the four, but the limit overstates them: at 20 mTorr the mean free path is only about 1.5 mm for CF4 and about 3 mm for F, much less than the width of a pump port, so the real flow separates the masses less.

A lower $R$ means more carbon per fluorine atom in the active pool, and with silicon loading in the rate model it came with more CF2, a possible source of fluorocarbon film. Whether a film forms on silicon and protects it also depends on ion bombardment and surface reactions, which an atom balance does not contain. For a known feed, known silicon and oxygen products and no film growth, the balance therefore gives the direction in which each material shifts the F/C ratio of the pool outflow, but not an etch selectivity.

Numerical values quoted here were computed with a short program.
